**Screened Coulomb means and first-order shifts in hydrogen**

For the state $nl$ of hydrogen with a fixed nucleus, in atomic units, the mean of $e^{-\lambda r}/r$ is $(1+t)^{-2n}\,{}_2F_1(-(n-l-1),-(n+l);1;t^2)/n^2$, where $t=n\lambda/2$ and $\lambda$ is the inverse screening length. The program asserts this formula by exact symbolic integration for all states up to $n=4$ and by numerical quadrature for $n=7$. It also asserts the generating function of the Laguerre product integrals at a sample point, the radial moments that give the shift through $\lambda^3$, and the growth of the Taylor coefficients that sets the radius of convergence. Diagonalization of the screened Hamiltonian in a Laguerre basis is used to assert that the energy missed by first order scales as $\lambda^4$, with a coefficient close to $-3/8$ hartree for 1s. The output treats a screening length of 20 angstrom and lists means, shifts and energies for 1s to 3d. The first-order shifts range from 0.607 eV for 3s to 0.706 eV for 1s. The diagonalized levels lie below the first-order energies by amounts from about 0.000005 eV for 1s to about 0.0014 eV for 3s and 3p. These amounts belong to the nonrelativistic model with a fixed nucleus. For 1s the difference is far smaller than the relativistic and proton-mass corrections that the model leaves out, which are about 0.0002 eV and 0.007 eV.

## Numerical check

```python
"""
Result under test (atomic units, hydrogen atom, fixed nucleus, Z = 1):
  M_nl(lam) = <nl| exp(-lam r)/r |nl>
            = (1+t)^(-2n) 2F1(-(n-l-1), -(n+l); 1; t^2) / n^2,  t = n lam/2
and the first-order shift caused by screening the Coulomb attraction,
  1/n^2 - M_nl = lam - lam^2 (3n^2 - l(l+1))/4
                 + lam^3 n^2 (5n^2 + 1 - 3l(l+1))/12 + O(lam^4).
n, l: quantum numbers; lam: inverse screening length; r: radius.
Means are checked against integrals over the wave functions, energies
against diagonalization of the screened Hamiltonian.
"""
from math import comb, factorial, lgamma, exp, log2, sqrt
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre, roots_genlaguerre
from scipy.constants import physical_constants
from sympy.physics.hydrogen import R_nl

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_ANGSTROM = physical_constants["Bohr radius"][0] * 1e10


def hyper_factor(n, l, lam):
    t = n * lam / 2
    return float(mp.hyp2f1(-(n - l - 1), -(n + l), 1, t * t))


def mean_closed(n, l, lam):
    return hyper_factor(n, l, lam) / (n**2 * (1 + n * lam / 2)**(2 * n))


def mean_inverse_argument(n, l, lam):
    """Equivalent form with argument 1/t^2, valid for t > 0."""
    t, k = n * lam / 2, n - l - 1
    series = float(mp.hyp2f1(-k, -k, 2 * l + 2, 1 / t**2))
    return comb(n + l, 2*l + 1) * t**(2*k) * series / (n**2 * (1+t)**(2*n))


def mean_quadrature(n, l, lam):
    """Integral over the normalized radial density."""
    k = n - l - 1
    norm = (2 / n)**3 * factorial(k) / (2 * n * factorial(n + l))

    def integrand(r):
        x = 2 * r / n
        poly = eval_genlaguerre(k, 2 * l + 1, x)
        return norm * x**(2*l) * poly**2 * exp(-x - lam * r) * r
    return quad(integrand, 0, 40 * n, epsabs=1e-13, epsrel=1e-11,
                limit=400)[0]


def shift_series(n, l, lam, terms):
    L = l * (l + 1)
    parts = [lam, -lam**2 * (3*n**2 - L) / 4,
             lam**3 * n**2 * (5*n**2 + 1 - 3*L) / 12]
    return sum(parts[:terms])


def screened_level(n, l, lam, size=30):
    """Level nl of -d2/2dr2 + l(l+1)/2r^2 - exp(-lam r)/r, Laguerre basis."""
    x, w = roots_genlaguerre(2 * size + 10, 2 * l)
    over_x, slope = [], []
    for j in range(size):
        norm = exp(0.5 * (lgamma(j + 1) - lgamma(j + 2*l + 3)))
        poly = eval_genlaguerre(j, 2*l + 2, x)
        dpoly = -eval_genlaguerre(j-1, 2*l + 3, x) if j else 0 * x
        over_x.append(norm * poly)
        slope.append(norm * ((l + 1 - x / 2) * poly + x * dpoly))
    over_x, slope = np.array(over_x), np.array(slope)
    value = over_x * x
    r = n * x / 2
    kinetic = (2 / n**2) * ((slope * w) @ slope.T
                            + l * (l+1) * (over_x * w) @ over_x.T)
    potential = -(value * (w * np.exp(-lam * r) / r)) @ value.T
    H = kinetic + potential
    return eigh((H + H.T) / 2, eigvals_only=True)[n - l - 1]


# Exact symbolic integration over independently supplied wave functions
r_sym, lam_sym = sp.symbols("r lam", positive=True)
density = {}
for n in range(1, 5):
    for l in range(n):
        stripped = R_nl(n, l, r_sym, 1) * sp.exp(r_sym / n)
        poly = sp.Poly(sp.expand(sp.expand(stripped)**2), r_sym)
        terms = [(m[0], c) for m, c in poly.terms()]
        density[n, l] = terms
        rate = sp.Rational(2, n) + lam_sym
        direct = sum(c * sp.factorial(m + 1) / rate**(m + 2)
                     for m, c in terms)
        t = n * lam_sym / 2
        finite_sum = sum(comb(n-l-1, j) * comb(n+l, j) * t**(2*j)
                         for j in range(n - l))
        formula = finite_sum / (n**2 * (1 + t)**(2*n))
        assert sp.cancel(sp.together(direct - formula)) == 0


def moment(n, l, power):
    """Exact <r^power> from the polynomial part of the density."""
    return sum(c * sp.factorial(m + power + 2)
               * sp.Rational(n, 2)**(m + power + 3)
               for m, c in density[n, l])


for n, l in density:
    L = l * (l + 1)
    assert moment(n, l, 0) == 1
    assert moment(n, l, -1) == sp.Rational(1, n**2)
    assert moment(n, l, 1) == sp.Rational(3*n**2 - L, 2)
    assert moment(n, l, 2) == sp.Rational(n**2 * (5*n**2 + 1 - 3*L), 2)

# Radius of convergence: ratio of successive Taylor coefficients of M
for n, l in [(1, 0), (2, 0), (3, 1)]:
    p = 400
    ratio = float(moment(n, l, p) / moment(n, l, p - 1) / (p + 1))
    assert abs(ratio * 2 / n - 1) < 0.03  # finite order leaves O(1/p)

# Numerical quadrature for larger n, both hypergeometric forms
for l in range(7):
    for lam in (0.05, 0.4, 1.5):
        reference = mean_quadrature(7, l, lam)
        assert abs(mean_closed(7, l, lam) - reference) < 1e-10
        assert abs(mean_inverse_argument(7, l, lam) - reference) < 1e-10
assert abs(mean_quadrature(1, 0, 0.7) - 4 / 2.7**2) < 1e-11

# Generating function of the Laguerre product integrals
a, s, u, v = 3, 1.4, 0.2, -0.3
y, wy = roots_genlaguerre(40, a)
laguerre = np.array([eval_genlaguerre(j, a, y / s) for j in range(30)])
integrals = (laguerre * wy) @ laguerre.T / s**(a + 1)
double_sum = u**np.arange(30) @ integrals @ v**np.arange(30)
D = s - (s - 1) * (u + v) + (s - 2) * u * v
assert abs(double_sum / (factorial(a) / D**(a + 1)) - 1) < 1e-9


def beyond_first_order(n, l, lam):
    return screened_level(n, l, lam) - (0.5 / n**2 - mean_closed(n, l, lam))


# The energy missed by first order scales as the fourth power of lam
for n, l in [(1, 0), (2, 0), (2, 1), (3, 0), (3, 1), (3, 2)]:
    lam = 0.02 / n**2
    order = log2(beyond_first_order(n, l, lam)
                 / beyond_first_order(n, l, lam / 2))
    assert abs(order - 4) < 0.1  # next power of lam shifts the exponent

# Ground-state coefficient, linear term in lam removed by extrapolation
c_small = beyond_first_order(1, 0, 0.01) / 0.01**4
c_large = beyond_first_order(1, 0, 0.02) / 0.02**4
coefficient_1s = 2 * c_small - c_large
assert abs(coefficient_1s + 3 / 8) < 5e-3

# Worked example
length = 20.0
lam = BOHR_ANGSTROM / length
print(f"Hartree energy = {HARTREE_EV:.6f} eV")
print(f"Bohr radius = {BOHR_ANGSTROM:.6f} angstrom")
print(f"screening length = {length:.1f} angstrom")
print(f"lambda = {lam:.7f} (atomic units)")
print(f"lambda as energy = {lam * HARTREE_EV:.6f} eV")
print(f"t for n=2 = {lam:.7f} (dimensionless)")
for l, name in enumerate(("2s", "2p")):
    print(f"{name} hypergeometric factor = "
          f"{hyper_factor(2, l, lam):.8f} (dimensionless)")
print(f"(1+t)^(-4) for n=2 = {(1 + lam)**-4:.8f} (dimensionless)")

states = [(n, l) for n in (1, 2, 3) for l in range(n)]
levels = {}
print("state: mean of screened 1/r; first-order shift;")
print("       two-term shift; three-term shift (all eV)")
for n, l in states:
    mean = mean_closed(n, l, lam)
    assert abs(mean - mean_quadrature(n, l, lam)) < 1e-11
    shift = 1 / n**2 - mean
    two, three = (shift_series(n, l, lam, q) for q in (2, 3))
    assert abs(three - shift) < abs(two - shift)
    print(f"{n}{'spd'[l]}: " + "; ".join(
        f"{q * HARTREE_EV:.6f}" for q in (mean, shift, two, three)))

print("state: unscreened energy; first-order energy;")
print("       diagonalized energy; diagonalized - first order (all eV)")
for n, l in states:
    first = 0.5 / n**2 - mean_closed(n, l, lam)
    level = screened_level(n, l, lam)
    assert abs(level - screened_level(n, l, lam, 38)) < 1e-10
    if l == n - 1:
        assert level < first
    levels[n, l] = level
    print(f"{n}{'spd'[l]}: " + "; ".join(
        f"{q * HARTREE_EV:.7f}"
        for q in (-0.5 / n**2, first, level, level - first)))

assert levels[2, 0] < levels[2, 1]
assert levels[3, 0] < levels[3, 1] < levels[3, 2]
split_first = mean_closed(2, 0, lam) - mean_closed(2, 1, lam)
split_level = levels[2, 1] - levels[2, 0]
print(f"2p-2s splitting, lambda^2/2 = {lam**2 / 2 * HARTREE_EV:.6f} eV")
print(f"2p-2s splitting, first order = {split_first * HARTREE_EV:.6f} eV")
print(f"2p-2s splitting, diagonalized = {split_level * HARTREE_EV:.6f} eV")
print(f"1s lambda^4 coefficient, extrapolated = {coefficient_1s:.4f} hartree")
print(f"1s estimate -3 lambda^4/8 = {-3 * lam**4 / 8 * HARTREE_EV:.7f} eV")
print("success")
```

Output:

```
Hartree energy = 27.211386 eV
Bohr radius = 0.529177 angstrom
screening length = 20.0 angstrom
lambda = 0.0264589 (atomic units)
lambda as energy = 0.719982 eV
t for n=2 = 0.0264589 (dimensionless)
2s hypergeometric factor = 1.00140014 (dimensionless)
2p hypergeometric factor = 1.00000000 (dimensionless)
(1+t)^(-4) for n=2 = 0.90081126 (dimensionless)
state: mean of screened 1/r; first-order shift;
       two-term shift; three-term shift (all eV)
1s: 26.505443; 0.705943; 0.705695; 0.705947
2s: 6.136661; 0.666186; 0.662833; 0.666361
2p: 6.128081; 0.674766; 0.672357; 0.674878
3s: 2.416449; 0.607038; 0.591395; 0.608785
3p: 2.408890; 0.614597; 0.600920; 0.616042
3d: 2.393808; 0.629680; 0.619970; 0.630555
state: unscreened energy; first-order energy;
       diagonalized energy; diagonalized - first order (all eV)
1s: -13.6056931; -12.8997504; -12.8997550; -0.0000046
2s: -3.4014233; -2.7352377; -2.7354108; -0.0001731
2p: -3.4014233; -2.7266575; -2.7268198; -0.0001622
3s: -1.5117437; -0.9047055; -0.9061353; -0.0014298
3p: -1.5117437; -0.8971464; -0.8985954; -0.0014490
3d: -1.5117437; -0.8820639; -0.8833620; -0.0012981
2p-2s splitting, lambda^2/2 = 0.009525 eV
2p-2s splitting, first order = 0.008580 eV
2p-2s splitting, diagonalized = 0.008591 eV
1s lambda^4 coefficient, extrapolated = -0.3745 hartree
1s estimate -3 lambda^4/8 = -0.0000050 eV
success
```
